# Why (001) strain splits Δ valleys and (111) strain splits L valleys: a numerical check

```python
"""
Result under test: in a (001), (111) or (110) film with unit normal n under
biaxial strain, a valley on the unit axis k shifts from the mean of its family, to first order in
strain, by
    Xi_u * (e_perp - e_par) * ((k.n)^2 - 1/3).
Hence (001) films split the Delta valleys but not the L valleys, and (111)
films split the L valleys but not the Delta valleys.
Symbols: e_par, e_perp = strain in the film plane and along n (tension > 0);
Xi_u = uniaxial deformation potential (eV); C11, C12, C44 = elastic constants
(GPa). The rule is checked against a strained pseudopotential band structure.
Wave vectors are in units of 2 pi / a, with a the cubic lattice constant.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize

ONE = np.eye(3)
EV = const.e
RYDBERG = const.value("Rydberg constant times hc in eV")


def unit(v):
    v = np.array(v, dtype=float)
    return v / np.linalg.norm(v)


DELTA = [unit(v) for v in ([1, 0, 0], [0, 1, 0], [0, 0, 1])]
LAXES = [unit(v) for v in ([1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1])]
NORMALS = {"001": unit([0, 0, 1]), "111": unit([1, 1, 1]),
           "110": unit([1, 1, 0])}


def projections(axes, n):
    return np.array([(k @ n) ** 2 for k in axes])


# ---- geometry: family means and the single cubic invariant P ---------------
rng = np.random.default_rng(4)
for _ in range(50):
    n = unit(rng.normal(size=3))
    s = n ** 2
    P = s[0] * s[1] + s[1] * s[2] + s[2] * s[0]
    pd, pl = projections(DELTA, n), projections(LAXES, n)
    assert abs(pd.mean() - 1 / 3) < 1e-12 and abs(pl.mean() - 1 / 3) < 1e-12
    assert abs(np.sum((pd - 1 / 3) ** 2) - (2 / 3 - 2 * P)) < 1e-12
    assert abs(np.sum((pl - 1 / 3) ** 2) - 16 * P / 9) < 1e-12


# ---- elasticity: film strain from the condition of a stress-free surface ---
def stress(eps, C):
    C11, C12, C44 = C
    diagonal = np.diag(np.diag(eps))
    return (C12 * np.trace(eps) * ONE + (C11 - C12) * diagonal
            + 2 * C44 * (eps - diagonal))


def film_strain(e_par, n, C):
    def sym(a):
        return 0.5 * (np.outer(n, a) + np.outer(a, n))
    in_plane = e_par * (ONE - np.outer(n, n))
    matrix = np.column_stack([stress(sym(u), C) @ n for u in ONE])
    a = np.linalg.solve(matrix, -stress(in_plane, C) @ n)
    return in_plane + sym(a)


C_SI = (166.0, 64.0, 80.0)      # rough values, GPa
C_GE = (126.0, 44.0, 67.0)      # rough values, GPa
for C in (C_SI, C_GE):
    C11, C12, C44 = C
    ratio = {"001": -2 * C12 / C11,
             "111": -2 * (C11 + 2 * C12 - 2 * C44)
             / (C11 + 2 * C12 + 4 * C44)}
    for name, r in ratio.items():
        n = NORMALS[name]
        closed = 0.01 * (ONE + (r - 1) * np.outer(n, n))
        assert np.allclose(film_strain(0.01, n, C), closed, atol=1e-13)


# ---- strained band structure from a local empirical pseudopotential --------
G_ALL = np.array([g for g in itertools.product(range(-6, 7), repeat=3)
                  if len({x % 2 for x in g}) == 1], dtype=float)
CUTOFF = 20.4                   # on |k+G|^2
ZETA = 0.5                      # internal displacement parameter, rough


class Crystal:
    def __init__(self, a_nm, form_factors_ry):
        self.scale = (const.hbar * 2 * np.pi / (a_nm * 1e-9)) ** 2 \
            / (2 * const.m_e * EV)
        k_fermi = (3 * np.pi ** 2 * 32) ** (1 / 3) / (2 * np.pi)
        v0 = -2 / 3 * self.scale * k_fermi ** 2
        v = [v0] + [RYDBERG * f for f in form_factors_ry] + [0.0]
        q = np.sqrt([0.0, 3.0, 8.0, 11.0, 16.0])
        self.form = CubicSpline(q, v, bc_type=((1, 0.0), (1, 0.0)))

    def band(self, k_center, eps):
        """Lowest conduction band (eV) as a function of reduced k."""
        G = G_ALL[np.sum((G_ALL + k_center) ** 2, axis=1) < CUTOFF]
        inverse = np.linalg.inv(ONE + eps)
        diff = G[:, None, :] - G[None, :, :]
        dq = diff @ inverse
        q = np.linalg.norm(dq, axis=2)
        shift = -0.5 * ZETA * np.array([eps[1, 2], eps[2, 0], eps[0, 1]])
        phase = 2 * np.pi * (diff.sum(axis=2) / 8 + dq @ shift / 2)
        V = np.where(q < 4, self.form(np.minimum(q, 4.0)), 0.0)
        V = V * np.cos(phase) / np.linalg.det(ONE + eps)
        np.fill_diagonal(V, 0.0)  # mean potential: common to all valleys

        def energy(k):
            kinetic = self.scale * np.sum(((G + k) @ inverse) ** 2, axis=1)
            return np.linalg.eigvalsh(V + np.diag(kinetic))[4]
        return energy


silicon = Crystal(0.543, (-0.21, 0.04, 0.08))
germanium = Crystal(0.566, (-0.23, 0.01, 0.06))


def delta_minimum(axis, eps):
    start = 0.85 * axis
    return minimize(silicon.band(start, eps), start, method="Nelder-Mead",
                    options={"xatol": 1e-6, "fatol": 1e-11, "maxiter": 600})


k_delta = delta_minimum(DELTA[2], 0 * ONE).x @ DELTA[2]
assert 0.7 < k_delta < 0.97


def delta_fixed(axis, eps):
    # the unstrained minimum is stationary, so this is right to first order
    return silicon.band(0.85 * axis, eps)(k_delta * axis)


def l_energy(axis, eps):
    k = np.sqrt(3) / 2 * axis    # stationary at any strain by inversion
    return germanium.band(k, eps)(k)


def response_tensor(energy, axis, h=1e-3):
    D = np.zeros((3, 3))
    for i in range(3):
        for j in range(i, 3):
            e = 0.5 * (np.outer(ONE[i], ONE[j]) + np.outer(ONE[j], ONE[i]))
            D[i, j] = D[j, i] = (energy(axis, h * e)
                                 - energy(axis, -h * e)) / (2 * h)
    return D


xi_band = {}
for name, energy, axis in (("Delta", delta_fixed, DELTA[2]),
                           ("L", l_energy, LAXES[0])):
    D = response_tensor(energy, axis)
    along = axis @ D @ axis
    xi_u = (3 * along - np.trace(D)) / 2
    xi_d = along - xi_u
    form = xi_d * ONE + xi_u * np.outer(axis, axis)
    assert np.max(np.abs(D - form)) < 0.01 * abs(xi_u)
    xi_band[name] = xi_u

# the projection rule must predict the strain-odd part of every valley's shift
# on three kinds of film; effects of second order in strain cancel here
worst_rule = 0.0
for n in NORMALS.values():
    for name, energy, axes, C in (("Delta", delta_fixed, DELTA, C_SI),
                                  ("L", l_energy, LAXES, C_GE)):
        eps = film_strain(1e-3, n, C)
        odd = np.array([(energy(k, eps) - energy(k, -eps)) / 2 for k in axes])
        difference = n @ eps @ n - 1e-3
        rule = xi_band[name] * difference * (projections(axes, n) - 1 / 3)
        error = np.max(np.abs(odd - odd.mean() - rule))
        worst_rule = max(worst_rule, error / abs(xi_band[name] * difference))
assert worst_rule < 0.01

# finite strain of 1 %: degeneracy and splitting; each Delta minimum is found by
# its own search, the L energies are taken at the fixed L points
E_PAR = 0.01
band_delta, band_l = {}, {}
for name in ("001", "111"):
    n = NORMALS[name]
    eps = film_strain(E_PAR, n, C_SI)
    band_delta[name] = np.array([delta_minimum(k, eps).fun for k in DELTA])
    eps = film_strain(E_PAR, n, C_GE)
    band_l[name] = np.array([l_energy(k, eps) for k in LAXES])
assert np.ptp(band_l["001"]) < 1e-8
assert np.ptp(band_delta["111"]) < 1e-7
assert np.ptp(band_delta["001"]) > 1e-2 and np.ptp(band_l["111"]) > 1e-2
split_band_delta = band_delta["001"][2] - band_delta["001"][0]
split_band_l = band_l["111"][0] - band_l["111"][1]

# ---- worked example with rough typical parameters --------------------------
T = 300.0
KT = const.k * T / EV
XI_SI, XI_GE = 9.0, 16.0        # eV, rough
ML_SI, MT_SI = 0.92, 0.19       # electron masses, rough
ML_GE, MT_GE = 1.6, 0.08


def valley_energies(axes, eps, xi):
    e = np.array([xi * (k @ eps @ k) for k in axes])
    return e - e.mean()


def valley_density(ml, mt):
    """Effective density of states of one valley, cm^-3."""
    m = (ml * mt ** 2) ** (1 / 3) * const.m_e
    return 2 * (m * const.k * T / (2 * np.pi * const.hbar ** 2)) ** 1.5 * 1e-6


def fermi_half(eta):
    def f(y):                   # substitution x = y^2 removes the square root
        return 2 * y * y / (1 + np.exp(y * y - eta))
    return 2 / np.sqrt(np.pi) * quad(f, 0, 9, epsabs=0, epsrel=1e-9)[0]


def lowest_share(gap, g_low, g_high, density, n_valley):
    def total(eta):
        return n_valley * (g_low * fermi_half(eta)
                           + g_high * fermi_half(eta - gap / KT)) - density
    eta = brentq(total, -25, 25)
    return n_valley * g_low * fermi_half(eta) / density


eps_si = {m: film_strain(E_PAR, NORMALS[m], C_SI) for m in ("001", "111")}
eps_ge = {m: film_strain(E_PAR, NORMALS[m], C_GE) for m in ("001", "111")}
e_si = {m: valley_energies(DELTA, eps_si[m], XI_SI) for m in eps_si}
e_ge = {m: valley_energies(LAXES, eps_ge[m], XI_GE) for m in eps_ge}
perp_si = {m: NORMALS[m] @ eps_si[m] @ NORMALS[m] for m in eps_si}
perp_ge = {m: NORMALS[m] @ eps_ge[m] @ NORMALS[m] for m in eps_ge}
split_si = e_si["001"][2] - e_si["001"][0]
split_ge = e_ge["111"][0] - e_ge["111"][1]
assert abs(split_si - XI_SI * (perp_si["001"] - E_PAR)) < 1e-12
assert abs(split_ge - 8 / 9 * XI_GE * (perp_ge["111"] - E_PAR)) < 1e-12

boltz_si = 2 / (2 + 4 * np.exp(-abs(split_si) / KT))
boltz_ge = 1 / (1 + 3 * np.exp(-abs(split_ge) / KT))
nv_si, nv_ge = valley_density(ML_SI, MT_SI), valley_density(ML_GE, MT_GE)
assert abs(lowest_share(abs(split_si), 2, 4, 1e14, nv_si) - boltz_si) < 1e-5
assert abs(lowest_share(abs(split_ge), 1, 3, 1e14, nv_ge) - boltz_ge) < 1e-5
DOPING = 1e19
heavy_si = lowest_share(abs(split_si), 2, 4, DOPING, nv_si)
heavy_ge = lowest_share(abs(split_ge), 1, 3, DOPING, nv_ge)

# confinement in a hard-walled film: inverse mass along n for each valley
WIDTH_NM = 10.0
well = (const.hbar * np.pi / (WIDTH_NM * 1e-9)) ** 2 / (2 * const.m_e * EV)


def well_energies(axes, n, ml, mt):
    c2 = projections(axes, n)
    return well * ((1 - c2) / mt + c2 / ml)


well_si = well_energies(DELTA, NORMALS["001"], ML_SI, MT_SI)
well_ge = well_energies(LAXES, NORMALS["111"], ML_GE, MT_GE)

# a slightly tilted surface breaks the symmetry that protects the degeneracy
TILT = 0.5
t = np.radians(TILT)
n_a = np.cos(t) * NORMALS["001"] + np.sin(t) * unit([1, 1, 0])
n_b = np.cos(t) * NORMALS["111"] + np.sin(t) * unit([-1, -1, 2])
tilt_l = np.ptp(valley_energies(LAXES, film_strain(E_PAR, n_a, C_GE), XI_GE))
tilt_d = np.ptp(valley_energies(DELTA, film_strain(E_PAR, n_b, C_SI), XI_SI))

# germanium's Gamma valley approaches the L family when the volume grows
GAMMA_GAP, GAMMA_HYDRO, M_GAMMA = 0.14, -6.0, 0.04   # eV, eV, m_e; rough
gamma_gap, gamma_ratio = {}, {}
for m in eps_ge:
    gamma_gap[m] = (GAMMA_GAP + GAMMA_HYDRO * np.trace(eps_ge[m])
                    - e_ge[m].min())
    l_weight = np.sum(np.exp(-(e_ge[m] - e_ge[m].min()) / KT))
    gamma_ratio[m] = (valley_density(M_GAMMA, M_GAMMA) / nv_ge
                      * np.exp(-gamma_gap[m] / KT) / l_weight)


def row(values, digits=4):
    return " ".join(f"{v + 0.0:.{digits}f}" for v in values)


print("SQUARED PROJECTIONS (Delta: x y z; L: 111 -111 1-11 11-1)")
for m, n in NORMALS.items():
    print(f"({m}) Delta: {row(projections(DELTA, n))}"
          f" | L: {row(projections(LAXES, n))}")
print("BAND-STRUCTURE TEST (empirical pseudopotential)")
print(f"Si Delta minimum, unstrained: {k_delta:.3f} x 2pi/a")
print(f"Xi_u from bands: Si Delta {xi_band['Delta']:.2f} eV,"
      f" Ge L {xi_band['L']:.2f} eV")
print(f"largest error of projection rule, strain-odd part at 0.1% strain, relative to"
      f" |Xi_u (e_perp-e_par)|: {worst_rule:.1e}")
print(f"1% (001): spread of Ge L valleys {np.ptp(band_l['001']):.1e} eV")
print(f"1% (111): spread of Si Delta valleys"
      f" {np.ptp(band_delta['111']):.1e} eV")
linear_d = xi_band["Delta"] * (perp_si["001"] - E_PAR)
linear_l = 8 / 9 * xi_band["L"] * (perp_ge["111"] - E_PAR)
print(f"1% (001): Si E(z)-E(x): bands {split_band_delta:.4f} eV,"
      f" linear rule {linear_d:.4f} eV")
print(f"1% (111): Ge E(111)-E(-111): bands {split_band_l:.4f} eV,"
      f" linear rule {linear_l:.4f} eV")
print("WORKED EXAMPLE: INPUTS (rough typical values)")
print(f"in-plane strain {100 * E_PAR:.2f} %, T = {T:.0f} K,"
      f" kT = {1000 * KT:.2f} meV")
print(f"Si C11 C12 C44: {row(C_SI, 0)} GPa; Xi_u {XI_SI:.1f} eV;"
      f" ml {ML_SI}, mt {MT_SI} m_e")
print(f"Ge C11 C12 C44: {row(C_GE, 0)} GPa; Xi_u {XI_GE:.1f} eV;"
      f" ml {ML_GE}, mt {MT_GE} m_e")
print("WORKED EXAMPLE: RESULTS")
for m in ("001", "111"):
    print(f"({m}) e_perp: Si {100 * perp_si[m]:.3f} %,"
          f" Ge {100 * perp_ge[m]:.3f} %")
    print(f"({m}) e_perp-e_par: Si {100 * (perp_si[m] - E_PAR):.3f} %,"
          f" Ge {100 * (perp_ge[m] - E_PAR):.3f} %")
    print(f"({m}) Si Delta shifts from mean, x y z:"
          f" {row(1000 * np.round(e_si[m], 9), 1)} meV")
    print(f"({m}) Ge L shifts from mean, 111 -111 1-11 11-1:"
          f" {row(1000 * np.round(e_ge[m], 9), 1)} meV")
print(f"Si (001) splitting E(z)-E(x): {1000 * split_si:.1f} meV")
print(f"Ge (111) splitting E(111)-E(-111): {1000 * split_ge:.1f} meV")
print(f"in-plane stress: Si (001) {stress(eps_si['001'], C_SI)[0, 0]:.2f} GPa,"
      f" Ge (111) "
      f"{unit([1, -1, 0]) @ stress(eps_ge['111'], C_GE) @ unit([1, -1, 0]):.2f}"
      " GPa")
print(f"share in lowest valleys, dilute: Si (001) {100 * boltz_si:.2f} %,"
      f" Ge (111) {100 * boltz_ge:.2f} %")
print(f"share without strain: Si z pair {100 * 2 / 6:.1f} %,"
      f" Ge 111 valley {100 / 4:.1f} %")
print("NEGLECTED EFFECTS")
print(f"share at {DOPING:.0e} cm^-3 with Fermi statistics:"
      f" Si {100 * heavy_si:.2f} %, Ge {100 * heavy_ge:.2f} %")
print(f"confinement, {WIDTH_NM:.0f} nm hard walls: Si (001) E(z)-E(x)"
      f" {1000 * (well_si[2] - well_si[0]):.1f} meV")
print(f"confinement, {WIDTH_NM:.0f} nm hard walls: Ge (111) E(111)-E(-111)"
      f" {1000 * (well_ge[0] - well_ge[1]):.1f} meV")
print(f"{TILT} degree miscut of (001): first-order Ge L spread {1000 * tilt_l:.2f} meV")
print(f"{TILT} degree miscut of (111): first-order Si Delta spread"
      f" {1000 * tilt_d:.2f} meV")
print(f"Ge Gamma inputs: unstrained Gamma-L {GAMMA_GAP} eV, change per unit"
      f" volume strain {GAMMA_HYDRO} eV, mass {M_GAMMA} m_e")
for m in ("001", "111"):
    print(f"({m}) Ge Gamma above lowest L: {1000 * gamma_gap[m]:.0f} meV;"
          f" Gamma/L electron ratio {gamma_ratio[m]:.1e}")
print("all tests passed")
```

Running it gives:

```
SQUARED PROJECTIONS (Delta: x y z; L: 111 -111 1-11 11-1)
(001) Delta: 0.0000 0.0000 1.0000 | L: 0.3333 0.3333 0.3333 0.3333
(111) Delta: 0.3333 0.3333 0.3333 | L: 1.0000 0.1111 0.1111 0.1111
(110) Delta: 0.5000 0.5000 0.0000 | L: 0.6667 0.0000 0.0000 0.6667
BAND-STRUCTURE TEST (empirical pseudopotential)
Si Delta minimum, unstrained: 0.854 x 2pi/a
Xi_u from bands: Si Delta 10.04 eV, Ge L 14.10 eV
largest error of projection rule, strain-odd part at 0.1% strain, relative to |Xi_u (e_perp-e_par)|: 3.7e-05
1% (001): spread of Ge L valleys 1.2e-13 eV
1% (111): spread of Si Delta valleys 7.8e-14 eV
1% (001): Si E(z)-E(x): bands -0.1779 eV, linear rule -0.1779 eV
1% (111): Ge E(111)-E(-111): bands -0.1646 eV, linear rule -0.1669 eV
WORKED EXAMPLE: INPUTS (rough typical values)
in-plane strain 1.00 %, T = 300 K, kT = 25.85 meV
Si C11 C12 C44: 166 64 80 GPa; Xi_u 9.0 eV; ml 0.92, mt 0.19 m_e
Ge C11 C12 C44: 126 44 67 GPa; Xi_u 16.0 eV; ml 1.6, mt 0.08 m_e
WORKED EXAMPLE: RESULTS
(001) e_perp: Si -0.771 %, Ge -0.698 %
(001) e_perp-e_par: Si -1.771 %, Ge -1.698 %
(001) Si Delta shifts from mean, x y z: 53.1 53.1 -106.3 meV
(001) Ge L shifts from mean, 111 -111 1-11 11-1: 0.0 0.0 0.0 0.0 meV
(111) e_perp: Si -0.436 %, Ge -0.332 %
(111) e_perp-e_par: Si -1.436 %, Ge -1.332 %
(111) Si Delta shifts from mean, x y z: 0.0 0.0 0.0 meV
(111) Ge L shifts from mean, 111 -111 1-11 11-1: -142.1 47.4 47.4 47.4 meV
Si (001) splitting E(z)-E(x): -159.4 meV
Ge (111) splitting E(111)-E(-111): -189.4 meV
in-plane stress: Si (001) 1.81 GPa, Ge (111) 1.78 GPa
share in lowest valleys, dilute: Si (001) 99.58 %, Ge (111) 99.80 %
share without strain: Si z pair 33.3 %, Ge 111 valley 25.0 %
NEGLECTED EFFECTS
share at 1e+19 cm^-3 with Fermi statistics: Si 99.39 %, Ge 99.27 %
confinement, 10 nm hard walls: Si (001) E(z)-E(x) -15.7 meV
confinement, 10 nm hard walls: Ge (111) E(111)-E(-111) -39.7 meV
0.5 degree miscut of (001): first-order Ge L spread 2.74 meV
0.5 degree miscut of (111): first-order Si Delta spread 2.12 meV
Ge Gamma inputs: unstrained Gamma-L 0.14 eV, change per unit volume strain -6.0 eV, mass 0.04 m_e
(001) Ge Gamma above lowest L: 62 meV; Gamma/L electron ratio 1.8e-03
(111) Ge Gamma above lowest L: 182 meV; Gamma/L electron ratio 6.9e-05
all tests passed
```
